\section*{Coulomb centres in a two-dimensional channel: lifetime and Hall factor}

\section*{Setting}

Electrons of charge $-e$ and isotropic effective mass $m$ move in a plane of zero thickness, with energy $E=\hbar^2k^2/2m$ and twofold spin degeneracy. Fixed point charges of magnitude $Ze$ lie in the same plane at random, independent positions, $N$ per unit area. The surroundings have uniform permittivity $\varepsilon$. Scattering is elastic and conserves spin, and the mobile electrons do not screen the centres. Born approximation is used until part (f).

For numbers take $m=0.2$ free-electron masses, $\varepsilon=9\varepsilon_0$, $Z=1$, $T=300$~K and $N=n=10^{11}$~cm$^{-2}$, where $n$ is the electron density. These are round values for a GaN transistor channel near pinch-off; part (g) compares them with real devices.

\section*{(a) The potential in wavevector space}

\textbf{Question.} Find the two-dimensional Fourier transform $V(q)$ of the potential energy of an electron near one centre.

\textbf{Answer.} For a repulsive centre $U(r)=Ze^2/(4\pi\varepsilon r)$; an attractive one changes only the sign of $U$, but it can also bind electrons, which part (g) considers. Insert a factor $e^{-\lambda r}$ and let $\lambda\to0^+$ at the end. The area element $r\,dr\,d\phi$ cancels the $1/r$, so the radial integral is elementary:
\begin{align}
\int d^2r\,\frac{e^{-\lambda r-i\mathbf q\cdot\mathbf r}}{r}
&=\int_0^{2\pi}\frac{d\phi}{\lambda+iq\cos\phi}
=\int_0^{2\pi}\frac{\lambda\,d\phi}{\lambda^2+q^2\cos^2\phi}\notag\\
&=\frac{2\pi}{\sqrt{\lambda^2+q^2}}\;\longrightarrow\;\frac{2\pi}{q}.
\end{align}
The imaginary part vanished because it changes sign under $\phi\to\phi+\pi$. Hence
\begin{equation}
V(q)=\frac{A}{q},\qquad A=\frac{Ze^2}{2\varepsilon}.
\end{equation}
For the example $A=1.005$~eV\,nm.

\section*{(b) The transport lifetime}

\textbf{Question.} Derive the lifetime $\tau(E)$ that governs the decay of a current. Does the total scattering rate exist?

\textbf{Answer.} In a sample of area $S$ the matrix element between plane waves is $S^{-1}V(q)\sum_i e^{-i\mathbf q\cdot\mathbf R_i}$, with $\mathbf q=\mathbf k'-\mathbf k$. In the average of its square over random positions $\mathbf R_i$, the cross terms vanish for $q\neq0$ and $NS$ equal terms remain. The golden rule gives
\begin{equation}
W_{\mathbf k\mathbf k'}=\frac{2\pi}{\hbar}\,\frac{N}{S}\,|V(q)|^2\,\delta(E-E').
\end{equation}

A current corresponds to a change $f_1=\mathbf v\cdot\mathbf C(E)$ of the distribution. For elastic scattering the Pauli factors cancel, and collisions change $f_1$ at the rate $\sum_{\mathbf k'}W_{\mathbf k\mathbf k'}[f_1(\mathbf k')-f_1(\mathbf k)]$. Scattering through $+\theta$ and $-\theta$ is equally likely, so $\mathbf v'$ may be replaced by $\mathbf v\cos\theta$. The rate is then $-f_1/\tau$ with
\begin{align}
\frac1\tau&=S\int\frac{d^2k'}{(2\pi)^2}\,W_{\mathbf k\mathbf k'}(1-\cos\theta)\notag\\
&=\frac{Nm}{\hbar^3}\int_0^{2\pi}\frac{d\theta}{2\pi}\,|V(q)|^2(1-\cos\theta),
\label{rate}
\end{align}
where $\int k'dk'\,\delta(E-E')=m/\hbar^2$ was used.

At fixed energy $q=2k\sin(\theta/2)$, so $1-\cos\theta=2\sin^2(\theta/2)=q^2/2k^2$. The factor $q^2$ cancels the $1/q^2$ in $|V|^2$, and the integrand is the constant $A^2/2k^2$. With $k^2=2mE/\hbar^2$,
\begin{equation}
\frac1\tau=\frac{Nm}{\hbar^3}\,\frac{A^2}{2k^2}=\frac{NA^2}{4\hbar E},
\qquad
\tau(E)=\frac{4\hbar E}{NA^2}=\frac{16\hbar\varepsilon^2E}{NZ^2e^4}.
\label{tau}
\end{equation}
The lifetime is proportional to energy, and the mass has cancelled. Each angular interval contributes equally to the loss of momentum.

Without the factor $1-\cos\theta$ the integrand would be $A^2/[4k^2\sin^2(\theta/2)]$, which is not integrable at $\theta=0$. The total rate diverges, but these small deflections hardly disturb a current, and $\tau$ needs no cutoff.

At $E=k_BT=25.85$~meV, with $N=10^{-3}$~nm$^{-2}$,
\begin{equation}
\tau(k_BT)=\frac{4\hbar\,(25.85\ \mathrm{meV})}{(10^{-3}\ \mathrm{nm^{-2}})(1.005\ \mathrm{eV\,nm})^2}=67.4\ \mathrm{fs}.
\end{equation}

\section*{(c) Current in crossed fields}

\textbf{Question.} A magnetic field $B$ points along $z$. For any $\tau(E)$ find the conductivity and the Hall factor $r=ne|R_H|$, where $R_H=\mathcal E_y/(J_xB)$ at $J_y=0$.

\textbf{Answer.} To first order in the electric field $\boldsymbol{\mathcal E}$, write $f=f_0+f_1$ with $f_1=ef_0'\,\mathbf v\cdot\mathbf G(E)$ and $f_0'=df_0/dE$. The steady Boltzmann equation is
\begin{equation}
-e\,\boldsymbol{\mathcal E}\cdot\mathbf v\,f_0'-\frac e\hbar(\mathbf v\times\mathbf B)\cdot\nabla_{\mathbf k}f_1=-\frac{f_1}{\tau}.
\end{equation}
The magnetic force does no work, so it does not act on $f_0$, nor on the energy dependence of $f_1$. It acts on the explicit $\mathbf v=\hbar\mathbf k/m$. Dividing by $-ef_0'$ and using $(\mathbf v\times\mathbf B)\cdot\mathbf G=\mathbf v\cdot(\mathbf B\times\mathbf G)$,
\begin{equation}
\frac{\mathbf G}{\tau}=\boldsymbol{\mathcal E}+\omega_c\,\hat{\mathbf z}\times\mathbf G,\qquad \omega_c=\frac{eB}{m}.
\end{equation}
For $\boldsymbol{\mathcal E}$ along $x$ the components are $G_x=\tau(\mathcal E-\omega_cG_y)$ and $G_y=\omega_c\tau G_x$, hence
\begin{equation}
G_x=\frac{\tau\,\mathcal E}{1+\omega_c^2\tau^2},\qquad
G_y=\frac{\omega_c\tau^2\,\mathcal E}{1+\omega_c^2\tau^2}.
\end{equation}

The current is $\mathbf J=-e\sum\mathbf vf_1$ per unit area. The angular average of $v_iv_j$ is $\delta_{ij}v^2/2=\delta_{ij}E/m$, and the density of states $g=m/\pi\hbar^2$ is constant. Thus
\begin{equation}
J_i=\frac{e^2g}{m}\int_0^\infty E(-f_0')\,G_i\,dE=\frac{ne^2}{m}\langle G_i\rangle,
\quad
\langle X\rangle=\frac{\int E(-f_0')X\,dE}{\int E(-f_0')\,dE}.
\label{average}
\end{equation}
The normalization follows by parts: $g\int E(-f_0')dE=g\int f_0\,dE=n$. Define
\begin{equation}
S_1=\Big\langle\frac{\tau}{1+\omega_c^2\tau^2}\Big\rangle,\qquad
S_2=\Big\langle\frac{\tau^2}{1+\omega_c^2\tau^2}\Big\rangle .
\end{equation}
Then $\sigma_{xx}=\sigma_{yy}=(ne^2/m)S_1$ and $\sigma_{yx}=-\sigma_{xy}=(ne^2/m)\omega_cS_2$. Setting $J_y=0$ gives $\mathcal E_y=-\mathcal E_x\sigma_{yx}/\sigma_{xx}$ and $J_x=\mathcal E_x(\sigma_{xx}^2+\sigma_{yx}^2)/\sigma_{xx}$. So $R_H=-\sigma_{yx}/[B(\sigma_{xx}^2+\sigma_{yx}^2)]$, negative for electrons, and
\begin{equation}
r=\frac{S_2}{S_1^2+\omega_c^2S_2^2}\;\xrightarrow{\;\omega_c\tau\ll1\;}\;\frac{\langle\tau^2\rangle}{\langle\tau\rangle^2}.
\label{hall}
\end{equation}
The weak-field value is at least one, since $\langle\tau^2\rangle-\langle\tau\rangle^2$ is a variance. It measures how unequally carriers of different energy respond.

\section*{(d) Nondegenerate electrons in a weak field}

\textbf{Question.} Evaluate the drift mobility and $r$ for the lifetime of part (b). What would a Hall measurement report?

\textbf{Answer.} For $f_0\propto e^{-E/k_BT}$ the weight in terms of $x=E/k_BT$ is $xe^{-x}$, whose integral is one. Write $\tau=\tau_1x$ with $\tau_1=\tau(k_BT)$. Then
\begin{equation}
\langle\tau^j\rangle=\tau_1^j\int_0^\infty x^{j+1}e^{-x}dx=(j+1)!\,\tau_1^j,
\end{equation}
so $\langle\tau\rangle=2\tau_1$, $\langle\tau^2\rangle=6\tau_1^2$ and
\begin{equation}
r=\frac{6}{2^2}=\frac32,\qquad
\mu=\frac{e\langle\tau\rangle}{m}=\frac{2e\tau_1}{m}=\frac{32\hbar\varepsilon^2k_BT}{mNZ^2e^3}.
\end{equation}
The density of centres, their charge, the mass and the temperature set the mobility, but none of them enters $r$.

In the example $\langle\tau\rangle=134.7$~fs and $\mu=1185$~cm$^2$/Vs. A Hall measurement interpreted with $r=1$ would report a density $n/r=6.67\times10^{10}$~cm$^{-2}$, one third too low, and a mobility $r\mu=1777$~cm$^2$/Vs, one half too high.

\section*{(e) Stronger magnetic fields}

\textbf{Question.} Find the first correction to $r$ in $w=\omega_c\tau_1$, and the classical limit $w\to\infty$.

\textbf{Answer.} Using the factorials above,
\begin{equation}
S_1\simeq2\tau_1(1-12w^2),\qquad S_2\simeq6\tau_1^2(1-20w^2).
\end{equation}
The denominator of (\ref{hall}) is $4\tau_1^2(1-24w^2+9w^2)$, so
\begin{equation}
r\simeq\tfrac32\,(1-20w^2+15w^2)=\tfrac32(1-5w^2).
\end{equation}
At 1~T, $\mu B=0.1185$ and $w=\mu B/2=0.059$. The expansion gives 1.474, and numerical integration of $S_1$ and $S_2$ gives 1.477.

For $w\to\infty$, $S_2\to1/\omega_c^2$, while $S_1\to\langle1/\tau\rangle/\omega_c^2$. Here $\langle1/\tau\rangle=\tau_1^{-1}\int e^{-x}dx$ is finite, so $S_1^2$ is negligible beside $\omega_c^2S_2^2$ and $r\to1$. In this limit carriers drift across the fields at a speed independent of $\tau$. Landau quantization is left out.

\section*{(f) Is Born approximation justified?}

\textbf{Question.} Replace the Born rate by the full scattering rate of an isolated centre, and find how $r$ changes.

\textbf{Answer.} Let $\delta_j$ be the phase shift for angular momentum $j\hbar$, and $a_j=e^{2i\delta_j}-1$. The scattering amplitude satisfies $|f(\theta)|^2=|\sum_ja_je^{ij\theta}|^2/(2\pi k)$. Since $1-\cos\theta=\frac12|1-e^{i\theta}|^2$, and multiplying the sum by $1-e^{i\theta}$ turns $a_j$ into $a_j-a_{j-1}$, the transport cross-section, a length in two dimensions, is
\begin{equation}
\sigma_{tr}=\int_0^{2\pi}(1-\cos\theta)|f|^2d\theta=\frac1{2k}\sum_j|a_j-a_{j-1}|^2
=\frac2k\sum_{j=-\infty}^{\infty}\sin^2(\delta_{j+1}-\delta_j).
\end{equation}

With $\rho=kr$, $l=|j|-\frac12$ and $\eta=mZe^2/(4\pi\varepsilon\hbar^2k)$, the radial equation is
\begin{equation}
u''+\Big[1-\frac{2\eta}{\rho}-\frac{l(l+1)}{\rho^2}\Big]u=0 .
\end{equation}
Its regular solution is $\rho^{l+1}e^{-i\rho}M(l+1-i\eta,\,2l+2,\,2i\rho)$, with $M$ the confluent hypergeometric function. The large-argument form of $M$ gives
\begin{equation}
u\propto\sin\!\big[\rho-\eta\ln2\rho-\tfrac{\pi l}2+\arg\Gamma(l+1+i\eta)\big].
\end{equation}
The logarithm is common to all $j$ and drops out of differences. From $\Gamma(z+1)=z\Gamma(z)$ and $\delta_{-j}=\delta_j$, $\delta_{j+1}-\delta_j=\arctan[\eta/(j+\frac12)]$ for every integer $j$. The partial-fraction series of the hyperbolic tangent then gives
\begin{equation}
\sigma_{tr}=\frac2k\sum_j\frac{\eta^2}{(j+\frac12)^2+\eta^2}=\frac{2\pi\eta\tanh\pi\eta}{k}.
\end{equation}
For independent centres $1/\tau=N(\hbar k/m)\sigma_{tr}=(2\pi\hbar N/m)\,\eta\tanh\pi\eta$. For small $\eta$ this is $2\pi^2\hbar N\eta^2/m$, which is the Born rate (\ref{tau}). Therefore
\begin{equation}
\frac{\text{full rate}}{\text{Born rate}}=\frac{\tanh\pi\eta}{\pi\eta},\quad
\eta=\sqrt{\frac{Ry^*}{E}},\quad
Ry^*=\frac{mZ^2e^4}{32\pi^2\varepsilon^2\hbar^2}.
\end{equation}

Born approximation requires $\pi\eta\ll1$, that is, fast electrons. In the opposite limit $\tau\propto E^{1/2}$, and
\begin{equation}
r\to\frac{\Gamma(3)}{\Gamma(5/2)^2}=\frac{2}{(3\sqrt\pi/4)^2}=\frac{32}{9\pi}\simeq1.13 .
\end{equation}
In the example $Ry^*=33.6$~meV. At $E=2k_BT$, $\pi\eta=2.53$ and the full rate is 0.39 of the Born rate. For independent centres, numerical averaging over energy gives $\mu=2900$~cm$^2$/Vs and $r=1.16$, close to the strong-coupling limit; part (g) shows that independence is itself only a rough assumption at this density. At 450~K $r$ is still 1.18. Even $\pi\eta=0.5$ would need $E=1.33$~eV. The value $3/2$ is thus a correct consequence of Born approximation, but not a prediction for thermal electrons and unit charges in this channel.

\section*{(g) The other assumptions, and real GaN channels}

\textbf{Question.} Estimate the other main effects left out, one at a time, and compare the model with a real device.

\textbf{Answer.} Suppose an effect multiplies $V(q)$ by $M(q)$. Because the original integrand in (\ref{rate}) is independent of angle, the Born lifetime is simply divided by the angular mean of $M^2$.

\emph{Screening.} At long wavelengths, linear screening by nondegenerate carriers gives $M=q/(q+q_s)$, used here at all $q$; the full static response would lower $\mu$ by about 4\% and change $r$ by less than 0.01. Here $q_s=e^2n/(2\varepsilon k_BT)=0.039$~nm$^{-1}$, small beside $k=0.52$~nm$^{-1}$ at $E=2k_BT$. It weakens slow collisions most, so $\tau$ rises less steeply than $E$.

\emph{Thickness.} A charge at height $z$ from the centre contributes a factor $e^{-q|z|}$. For the Fang--Howard density $\frac12b^3z^2e^{-bz}$ with mean depth $3/b=3$~nm, and centres at that depth, $M$ is the average of $e^{-q|z-3/b|}$. It falls with $q$, so $\tau$ rises more steeply than $E$.

\emph{Phonons.} As a crude model, add to the Coulomb rate at each energy a constant rate equivalent to a mobility of 2000~cm$^2$/Vs.

Numerical integration over angle and energy gives, at 300~K and weak field:
\begin{center}
\begin{tabular}{lcc}
Model & $\mu$ (cm$^2$/Vs) & $r$\\
\hline
Born, ideal plane & 1185 & 1.50\\
Born, screened & 1406 & 1.44\\
Born, 3 nm mean depth & 4351 & 2.03\\
Born, with phonons & 669 & 1.20\\
Full Coulomb, with phonons & 1139 & 1.03
\end{tabular}
\end{center}
The shifts have both signs. The table treats thickness only in Born approximation, which fails there too. Integrating the radial equation of part (f) numerically with the thickness-averaged, unscreened potential gives $\mu\approx3800$~cm$^2$/Vs and $r\approx1.54$ for repulsive centres, and $\mu\approx8100$~cm$^2$/Vs and $r\approx1.55$ for attractive ones. Adding the phonon rate brings these values of $r$ to about 1.05 and 1.03. The table therefore does not give a final $r$ for the device.

\emph{Degeneracy.} With Fermi--Dirac $f_0$ in (\ref{average}) and the Born lifetime held fixed, $r=1.49$ at $n=10^{11}$~cm$^{-2}$ but 1.10 at $10^{13}$~cm$^{-2}$. The second density exceeds $mk_BT/\pi\hbar^2=2.2\times10^{12}$~cm$^{-2}$, and carriers near the Fermi energy then dominate.

\emph{Bound states.} In the ideal plane an attractive unit charge binds an electron by $4Ry^*=134$~meV. Counting only this level, with its two spin states, equilibrium gives the ratio of charged to neutral centres as $(mk_BT/2\pi\hbar^2n)\,e^{-4Ry^*/k_BT}$. At 300~K and $n=10^{11}$~cm$^{-2}$ only about 6\% of attractive centres would remain charged. In the ideal plane the numerical example, with all centres charged, therefore applies to repulsive ones. Screening by the mobile electrons lowers the binding to about 113~meV with the constant $q_s$ above, or 117~meV with the full static response, which still leaves most attractive centres neutral. A channel of finite thickness binds less strongly: for the 3~nm mean depth above, with an unscreened centre at that depth, the binding is about 46~meV with the Fang--Howard density held fixed, and about 54~meV in a triangular well of the same mean depth with subband mixing allowed. Roughly 60\% of attractive centres then stay charged.

\emph{Overlapping centres.} Adding the rates of isolated centres assumes that an electron meets them one at a time, but their long-range potentials overlap. With the screening above, the Fourier components with $q<k$ form a random potential of variance
\begin{equation}
N\int_{q<k}\frac{d^2q}{(2\pi)^2}\,\frac{A^2}{(q+q_s)^2}=\frac{NA^2}{2\pi}\Big[\ln\Big(1+\frac k{q_s}\Big)-\frac{k}{k+q_s}\Big].
\end{equation}
For $k=0.52$~nm$^{-1}$ its root-mean-square value is 17~meV, not small beside $k_BT$. The mobilities and Hall factors given here are therefore independent-centre values, and only rough ones at this density.

\emph{Smaller effects.} At $E=2k_BT$ the momentum-relaxation width $\hbar/\tau$, with the Born transport lifetime, is 4.9~meV, or 9\% of $E$. With mean free path $\ell=v\tau$, the ratio $\hbar/(\tau E)$ equals $2/(k\ell)$. This ratio varies as $E^{-2}$ and reaches one near $0.6k_BT$, where a Boltzmann description fails; those slow electrons carry less than 4\% of the Born conductivity. A triangular well with the same mean depth has its second subband 90~meV above the first, with relative occupation $e^{-\Delta E/k_BT}=0.03$. This well needs a confining field of about 0.27~MV/cm, while $10^{11}$ electrons per cm$^2$ supply at most $en/\varepsilon=0.02$~MV/cm. Fixed charge or a back barrier must provide the rest; without it the channel widens and several subbands are occupied.

\emph{Real devices.} A conducting GaN high-electron-mobility transistor has roughly $10^{13}$ electrons per cm$^2$ and a room-temperature mobility of very roughly 1500 to 2000~cm$^2$/Vs, so the density used here belongs to a nearly closed channel. The centre density is high for a clean one: residual donors at a rough $10^{16}$~cm$^{-3}$ supply about $3\times10^9$~cm$^{-2}$ in a layer 3~nm thick. Real channels break the assumption of zero thickness, which moves $r$ from 1.50 to 2.03 here within Born approximation, and from 1.16 to about 1.54 with the full scattering rate. In the ideal plane Born approximation fails too, which alone moves $r$ to 1.16 for independent centres. A Hall density measured near pinch-off should therefore not be corrected by $3/2$ without knowing where the centres lie and which scattering dominates.

Numbers in the example were calculated in double precision.
